# Elastic strain energy of a misfitting spherical nucleus in hafnia

## Problem

When a hafnia film for a memory capacitor is annealed, grains of the non-polar monoclinic phase may nucleate in the tetragonal parent. Whatever volume they take is lost to the ferroelectric phase. The new phase needs more room than the parent gives it, and the resulting elastic energy opposes nucleation.

Model the nucleus as a sphere of radius $a$ and volume $V=4\pi a^3/3$, perfectly bonded to an infinite matrix. Cut free, it would expand by the linear strain $\varepsilon=0.01$ in every direction, a volume change of about 3 percent. Both phases are isotropic and linearly elastic, with $E=200$ GPa and $\nu=0.3$. Strains are small and tension is positive.

(a) What is the total elastic energy, in sphere and matrix together, per unit volume of the sphere?

(b) The transformation releases 30 meV per HfO$_2$ unit, each unit occupies 0.034 nm$^3$, and the interface energy is $\gamma=0.05$ J/m$^2$. How does the elastic energy change the critical radius and the nucleation barrier at 600 °C?

(c) Which neglected effects could overturn the answer?

## First estimate by scaling

The sphere radius is the only length in the elastic problem, so the total energy must be proportional to $a^3$, and the energy per sphere volume, $w$, cannot depend on size. Linear elasticity makes it quadratic in $\varepsilon$. Hence

$$w\sim E\varepsilon^2=(200\ \text{GPa})(10^{-4})=20\ \text{MJ/m}^3,$$

times an unknown function of $\nu$.

An upper bound is also at hand. The true displacement minimises the elastic energy, so any trial displacement gives at least the true value. Take zero displacement everywhere, as if the matrix were rigid. The matrix is then unstrained, and the sphere is compressed by $3\varepsilon$ in volume from its preferred state. With bulk modulus $K=E/[3(1-2\nu)]=166.7$ GPa,

$$w\le \tfrac12K(3\varepsilon)^2=\tfrac92K\varepsilon^2=75\ \text{MJ/m}^3.$$

## Exact solution of the elastic model

**Displacement.** By symmetry the displacement is radial, $u(r)$, with strains $e_{rr}=u'$ and $e_{\theta\theta}=e_{\phi\phi}=u/r$. Let $\theta=u'+2u/r$ be their sum, $\mu=E/[2(1+\nu)]=76.92$ GPa the shear modulus, and $\lambda=K-2\mu/3$. In the matrix

$$\sigma_{rr}=\lambda\theta+2\mu u',\qquad \sigma_{\theta\theta}=\lambda\theta+2\mu u/r .$$

Force balance, $\sigma_{rr}'+2(\sigma_{rr}-\sigma_{\theta\theta})/r=0$, becomes

$$\lambda\theta'+2\mu\left(u''+\frac{2u'}r-\frac{2u}{r^2}\right)=(\lambda+2\mu)\theta'=0,$$

because the bracket is $\theta'$. In the sphere the misfit merely adds a constant isotropic stress, which leaves this equation unchanged. So $\theta$ is constant in each region. Writing $\theta=(r^2u)'/r^2$ and integrating gives $u=Ar+B/r^2$. Finiteness at the centre removes $B$ inside, and decay at infinity removes $A$ outside:

$$u=Ar\ (r<a),\qquad u=Aa^3/r^2\ (r>a),$$

where continuity at $r=a$ has fixed the outer coefficient.

Stress in the sphere comes from the elastic strain, which is the actual strain minus the free one: $\sigma_{\rm in}=3K(A-\varepsilon)$. Outside, $\theta=0$ and $\sigma_{rr}=2\mu u'=-4\mu Aa^3/r^3$. Equal radial stresses at $r=a$ require

$$3K(A-\varepsilon)=-4\mu A,\qquad A=\alpha\varepsilon,\qquad \alpha=\frac{3K}{3K+4\mu}.$$

Inserting $3K=E/(1-2\nu)$ and $4\mu=2E/(1+\nu)$, then multiplying numerator and denominator by $(1-2\nu)(1+\nu)/E$,

$$\alpha=\frac{1+\nu}{(1+\nu)+2(1-2\nu)}=\frac{1+\nu}{3(1-\nu)}=0.619 .$$

The nucleus thus achieves 62 percent of its free expansion. Its stress is $-4\mu\alpha\varepsilon=-1.9$ GPa, a compression. The matrix hoop stress at the interface is $2\mu\alpha\varepsilon=0.95$ GPa, a tension.

**Energy.** Inside, each of three equal elastic strains is $-(1-\alpha)\varepsilon$, so

$$w_{\rm in}=\tfrac92K(1-\alpha)^2\varepsilon^2=6\mu\alpha(1-\alpha)\varepsilon^2,$$

where the stress condition $3K(1-\alpha)=4\mu\alpha$ was used once. Outside, the strains are $(-2,1,1)\,\alpha\varepsilon a^3/r^3$. They have zero trace, so the energy density is $\mu$ times the sum of their squares:

$$w_{\rm out}=\frac1V\int_a^\infty 6\mu\alpha^2\varepsilon^2\frac{a^6}{r^6}\,4\pi r^2dr=6\mu\alpha^2\varepsilon^2,$$

since $\int_a^\infty4\pi a^6r^{-4}dr=4\pi a^3/3=V$. Adding the parts,

$$w=6\mu\alpha\varepsilon^2=\frac{6E}{2(1+\nu)}\,\frac{1+\nu}{3(1-\nu)}\,\varepsilon^2=\boxed{\frac{E\varepsilon^2}{1-\nu}}.$$

For the given data,

$$w=\frac{20\ \text{MJ/m}^3}{0.7}=28.6\ \text{MJ/m}^3,$$

or 6.1 meV per HfO$_2$ unit. The sphere holds the fraction $1-\alpha$, 10.9 MJ/m$^3$, and the matrix holds 17.7 MJ/m$^3$. Most of the penalty therefore lies outside the nucleus. A direct numerical minimisation of the radial energy, with a free outer surface at $30a$, also gives 28.57 MJ/m$^3$.

The word "linear" matters: if 1 percent were the volume change, $\varepsilon$ would be a third as large and $w$ a ninth, 3.2 MJ/m$^3$.

## Comparison of estimate and solution

Scaling found the dependence on modulus, strain and size, but missed the factor $1/(1-\nu)=1.43$. Its 20 MJ/m$^3$ is 30 percent below the solution. The rigid-matrix bound is 2.6 times the solution, because an elastic matrix deforms and lets the nucleus expand.

## The critical nucleus

Let $g$ be the driving free energy per volume:

$$g=\frac{0.030\times1.602\times10^{-19}\ \text{J}}{0.034\times10^{-27}\ \text{m}^3}=141.4\ \text{MJ/m}^3 .$$

Since $w$ does not depend on size, it simply reduces $g$. The free energy of a nucleus of radius $r$ is

$$G(r)=-\frac{4\pi}{3}(g-w)r^3+4\pi\gamma r^2 .$$

Setting $G'=-4\pi(g-w)r^2+8\pi\gamma r=0$ gives $r^*=2\gamma/(g-w)$. Substituting $g-w=2\gamma/r^*$ back,

$$G^*=4\pi\gamma r^{*2}-\frac{8\pi}{3}\gamma r^{*2}=\frac{4\pi}{3}\gamma r^{*2}=\frac{16\pi\gamma^3}{3(g-w)^2}.$$

If $g\le w$, then $G$ rises at every radius and no nucleus of this kind can grow. Here $g-w=112.8$ MJ/m$^3$, and

$$r^*=\frac{2(0.05\ \text{J/m}^2)}{112.8\times10^6\ \text{J/m}^3}=0.89\ \text{nm}.$$

Without misfit it would be 0.71 nm. The barrier rises from 0.65 to 1.03 eV, by the factor $(141.4/112.8)^2=1.57$. At 873 K, $kT=0.0752$ eV, so the Boltzmann factor falls to 0.007 of its strain-free value, with $g$, $\gamma$ and temperature held fixed. A penalty of one fifth of the driving force thus has a large effect on this factor.

The scaling value $w=20$ MJ/m$^3$ would have given a barrier of $0.654(141.4/121.4)^2=0.89$ eV. The missing 0.14 eV changes the Boltzmann factor about sixfold, so the factor $1/(1-\nu)$ is worth having.

## Boundaries and unequal moduli

A short identity handles both. The total energy is $\frac12\int\sigma:(e-e^*)\,dV$, where $e$ is the actual strain and $e^*$ the free one, which is zero in the matrix. By force balance, $\int\sigma:e\,dV$ equals the surface integral of traction times displacement. This vanishes if the outer surface is free or clamped, and also in the infinite body. Therefore

$$w=-\tfrac32\,\varepsilon\,\sigma_{\rm in}.$$

**Free surface at radius $b$.** Let $f=a^3/b^3$. Add a uniform expansion $c$ to sphere and matrix; with equal moduli the interface remains in balance. Zero stress at $b$ requires $-4\mu\alpha\varepsilon f+3Kc=0$. Then $\sigma_{\rm in}=-4\mu\alpha\varepsilon+3Kc=-4\mu\alpha\varepsilon(1-f)$, and the energy is $w(1-f)$. For the critical nucleus at the centre of a 10 nm film, a shell with $b=5$ nm gives a reduction of 0.6 percent. This gives only an order of magnitude, since a film is not a spherical shell. Stiff electrodes bonded to the film would act more like a clamped boundary, which raises the energy instead.

**Softer nucleus.** With bulk modulus $K_i$ in the sphere, the stress condition gives $A=3K_i\varepsilon/(3K_i+4\mu)$ and $\sigma_{\rm in}=-4\mu A$, so

$$w=6\mu\varepsilon A=\frac{18K_i\mu\,\varepsilon^2}{3K_i+4\mu}.$$

A nucleus 20 percent softer lowers the energy by 8.7 percent. For $K_i\to\infty$ the result is $6\mu\varepsilon^2$, which is finite because the matrix takes up the whole expansion.

## Shape and shear

The monoclinic phase is also sheared relative to its parent, which a pure dilatation ignores. To price this, keep equal moduli and let $e^*$ be any uniform free strain in the nucleus. Resolve the energy into plane waves with direction $\mathbf n$. Relative to the Fourier amplitude of the nucleus shape, the actual strain is the symmetric part of $\mathbf n\mathbf v$, with $\mathbf v$ to be chosen. Let $C$ be the stiffness tensor, $\sigma^*=C:e^*$, $\mathbf t=\sigma^*\mathbf n$ and $\Gamma_{ik}=n_jC_{ijkl}n_l$. The energy density for that direction is

$$\tfrac12\left[e^*:C:e^*-2\mathbf t\cdot\mathbf v+\mathbf v\cdot\Gamma\mathbf v\right].$$

It is least at $\mathbf v=\Gamma^{-1}\mathbf t$, where it equals $\frac12[e^*:C:e^*-\mathbf t\cdot\Gamma^{-1}\mathbf t]$. The shape sets the weight of each direction, and for a sphere all weights are equal. In an isotropic solid $\Gamma$ has eigenvalue $\lambda+2\mu$ along $\mathbf n$ and $\mu$ across it. Since $\mu/(\lambda+2\mu)=(1-2\nu)/[2(1-\nu)]$,

$$\Gamma^{-1}=\frac1\mu\left[I-\frac{\mathbf n\mathbf n}{2(1-\nu)}\right].$$

For dilatation, $\mathbf t=3K\varepsilon\mathbf n$, and the density is

$$\frac12\left[9K\varepsilon^2-\frac{9K^2\varepsilon^2}{K+4\mu/3}\right]=\frac{18K\mu\,\varepsilon^2}{3K+4\mu}=w .$$

No $\mathbf n$ remains, so with equal isotropic moduli $w$ holds for a nucleus of any shape.

For a traceless $e^*$, $\mathbf t=2\mu e^*\mathbf n$. Let $S=e^*:e^*$. The sphere averages $\langle n_in_j\rangle=\delta_{ij}/3$ and $\langle n_in_jn_kn_l\rangle=(\delta_{ij}\delta_{kl}+\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})/15$ give $\langle|e^*\mathbf n|^2\rangle=S/3$ and $\langle(\mathbf n\cdot e^*\mathbf n)^2\rangle=2S/15$. Hence

$$w_{\rm s}=\mu S\left[1-\frac23+\frac{2}{15(1-\nu)}\right]=\mu S\,\frac{7-5\nu}{15(1-\nu)} .$$

This adds to $w$ without a cross term: after averaging, such a term would have to be a rotation-invariant linear function of $e^*$, hence proportional to its trace, which is zero.

A rough monoclinic shear component is $s=0.08$. Both off-diagonal entries count, so $S=2s^2=0.0128$ and $w_{\rm s}=516$ MJ/m$^3$. That is 18 times the dilatational penalty and well above the driving force. A spherical nucleus carrying this full shear could not grow. Setting $w_{\rm s}=g-w$ gives $s=0.037$; the mean shear must stay below this, so more than half of it must be cancelled. Twins of opposite shear can do so, but their fields cancel only beyond about one twin width from the surface of the nucleus. The layer where they do not cancel stores energy, which becomes negligible only when the twins are very much thinner than the nucleus. Shape offers another route. If $\mathbf n$ is normal to the shear plane, $|e^*\mathbf n|^2=s^2$ and $\mathbf n\cdot e^*\mathbf n=0$, so the shear energy is $\frac12(4\mu s^2-4\mu s^2)=0$. A plate on that plane avoids the shear energy in the limit of vanishing thickness, but it has more interface than a sphere of equal volume. For small strains, very fine twins that cancel the mean shear leave $w$ in full, and so does a very thin plate exactly on the shear plane. A slightly tilted plate does better, because the shear then offsets part of the dilatation. Tilting its normal by an angle $\psi$ within the plane of shear changes one in-plane free strain to $\varepsilon-s\sin2\psi$, while the other stays $\varepsilon$. Choosing $\sin2\psi=(1+\nu)\varepsilon/s$, or $\psi=4.7^\circ$, makes the first equal to $-\nu\varepsilon$. Only a uniaxial stress $-E\varepsilon$ remains, and the elastic energy falls to $E\varepsilon^2/2=10$ MJ/m$^3$. This is the limit of a very thin plate. At finite thickness the rim stores shear energy as well, and the extra interface is costly. An ellipsoidal plate 20 times wider than thick has 3.7 times the interface of a sphere of equal volume. At the same net driving force the barrier scales as the cube of this ratio, a factor of about 50. The net driving force is not the same, however. At its best tilt this plate still stores about 95 MJ/m$^3$, which leaves 46 MJ/m$^3$ instead of 113, so its barrier is about 300 times that of the sphere whose shear costs nothing. Among aspect ratios from 10 to 300 the lowest factor found is about 270, near 25, and at 10 the elastic energy exceeds $g$. Both the angle and the energy are approximate, because the neglected terms of order $s^2=0.0064$ are comparable with $\varepsilon$.

## Reading the result for real films

The modulus, the volume per unit and a volume change of a few percent are rough values for hafnia. The driving force and interface energy are chosen round numbers, and in a real film the driving force varies with temperature, doping and grain size. Crystal anisotropy matters little in the case tried: a cubic solid with Zener ratio 1.5, at the same $K$ and the same average shear modulus $(2C'+3C_{44})/5$, where $C'=(C_{11}-C_{12})/2$, lowers $w$ by 1.4 percent for a sphere; plates on favourable planes can gain more. Cubic fluorite oxides such as stabilised zirconia have Zener ratios well below 1, roughly 0.3 to 0.4, and in that range the reduction for a sphere is about 7 to 12 percent. Of the neglected effects sized here, shear is by far the largest: it adds 516 MJ/m$^3$ for a sphere that carries it in full. Nucleation at grain boundaries or electrodes, which could lower the barrier, has not been assessed, nor have the unequal normal strains of the real transformation. Stress already present in the film is also left out. With equal moduli, an equal biaxial tension $\sigma$ does work $2\sigma\varepsilon$ per volume on the misfit; at 1 GPa this is 20 MJ/m$^3$, comparable with $w$, and on the dilatation alone it favours the larger phase. A nucleus that keeps its full shear gains or loses up to $\sigma s$ more, depending on orientation, so at 1 GPa the work ranges from $-60$ to $+100$ MJ/m$^3$. The critical nucleus contains only about 86 HfO$_2$ units, which leaves little room for twins and strains the idea of a continuum with a sharp interface. The 1.03 eV is therefore the barrier of an idealised nucleus whose shear costs nothing, and not a prediction for hafnia. The 29 MJ/m$^3$ is the dilatational part of the penalty under the stated elastic assumptions. The remaining values are in the numerical output.

## Computed values

```
Young modulus: 200 GPa
Poisson ratio: 0.3
linear misfit: 1 percent
exact free volume change: 3.03 percent
bulk modulus K: 166.7 GPa
shear modulus mu: 76.92 GPa
constrained/free expansion alpha: 0.619
constrained linear strain: 0.619 percent
strain energy w, formula: 28.57 MJ/m3
strain energy, finite elements: 28.57 MJ/m3
strain energy, direction average: 28.57 MJ/m3
energy inside sphere: 10.88 MJ/m3
energy in matrix: 17.69 MJ/m3
stress inside sphere: -1.905 GPa
matrix hoop stress at interface: 0.9524 GPa
energy for rigid matrix: 75 MJ/m3
energy if 1 percent were volumetric: 3.175 MJ/m3
volume per HfO2 unit, rough: 0.034 nm3
w per HfO2 unit: 6.063 meV
chosen driving force per HfO2 unit: 30 meV
driving force g: 141.4 MJ/m3
net driving force g-w: 112.8 MJ/m3
chosen interface energy: 0.05 J/m2
anneal temperature: 873.15 K
thermal energy kT: 0.07524 eV
critical radius without strain: 0.7074 nm
critical radius with strain: 0.8865 nm
barrier without strain: 0.6541 eV
barrier with strain: 1.027 eV
barrier with strain over kT: 13.65
barrier ratio, with/without strain: 1.571
Boltzmann factor of added barrier: 0.007
HfO2 units in critical nucleus: 85.8
film thickness: 10 nm
free-shell energy reduction: 0.557 percent
nucleus/matrix modulus ratio in soft case: 0.8
energy change for soft nucleus: -8.7 percent
Zener ratio in anisotropic case: 1.5
energy change from anisotropy: -1.39 percent
monoclinic tensor shear, rough: 0.08
shear energy if unaccommodated: 515.8 MJ/m3
shear energy per HfO2 unit: 109.4 meV
shear energy over dilatational energy: 18.05
largest mean tensor shear for growth: 0.0374
```
